# Electron Recoil and the Low-Energy Tail of Trion Luminescence: test program

```python
# Result under test: the low-energy luminescence tail of a 2D trion gas.
# A trion (mass m_trion = m_pair + m_left) recombines and leaves an electron
# (mass m_left) that keeps the whole trion momentum K.  With a constant
# matrix element the intensity at redshift d below the zero-momentum line is
#     I(d) = exp(-d/eps)/eps,   eps = kT * m_pair/m_left.
# m_pair is the mass of the recombining exciton (electron plus hole).
# Units: energy meV, length nm, mass in free-electron masses.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k0, j0

HB2 = const.hbar**2 / const.m_e / const.e * 1e21      # hbar^2/m0, meV nm^2
KB = const.k / const.e * 1e3                          # meV/K
HBARC = const.hbar * const.c / const.e * 1e12         # meV nm


def lattice_spectrum(m_left, m_trion, kT, start="trion", q=0.0):
    """Sum over a 2D momentum lattice; returns bin edges and line fractions.

    start selects thermal trions (emission) or thermal electrons (absorption);
    q is the in-plane photon momentum in 1/nm.
    """
    k_max = np.sqrt(2 * m_trion * 10 * kT / HB2)
    half = 1000
    axis = (np.arange(-half, half) + 0.5) * k_max / half
    kx, ky = axis[:, None], axis[None, :]
    e_trion = HB2 * (kx**2 + ky**2) / (2 * m_trion)
    e_electron = HB2 * ((kx - q)**2 + ky**2) / (2 * m_left)
    redshift = e_electron - e_trion
    weight = np.exp(-(e_trion if start == "trion" else e_electron) / kT)
    edges = np.linspace(0, 8 * kT, 21)
    counts, _ = np.histogram(redshift.ravel(), bins=edges,
                             weights=weight.ravel())
    return edges, counts / weight.sum()


def fitted_decay(edges, fractions):
    centres = 0.5 * (edges[1:] + edges[:-1])
    return -1 / np.polyfit(centres[1:], np.log(fractions[1:]), 1)[0]


# Rough typical values in the regime of monolayer MoSe2
m_e, m_h = 0.5, 0.6
temperature = 20.0
binding = 30.0            # trion -> exciton + electron, meV
line_energy = 1630.0      # meV
band_gap = 2000.0         # meV, for the nonparabolicity estimate
n_electron = 1e11         # cm^-2
n_trion = 1e10            # cm^-2
degeneracy = 2            # lowest spin-valley states
sigma = 1.0               # Gaussian standard deviation, meV
gamma = 0.5               # Lorentzian half width at half maximum, meV
probe = 10.0              # redshift at which intensities are quoted, meV

m_x = m_e + m_h
m_t = m_x + m_e
mu = m_x * m_e / m_t
kT = KB * temperature
eps = kT * m_x / m_e

# --- Emission spectrum from the momentum lattice
edges, emission = lattice_spectrum(m_e, m_t, kT)
eps_lattice = fitted_decay(edges, emission)
expected = np.exp(-edges[:-1] / eps) - np.exp(-edges[1:] / eps)
assert abs(eps_lattice / eps - 1) < 5e-3
assert np.max(np.abs(emission - expected)) < 1e-3

# --- Two different electron masses: the electron left behind sets the ratio
m_left, m_other, m_hole = 0.4, 0.7, 0.5
uneq = fitted_decay(*lattice_spectrum(m_left, m_left + m_other + m_hole, kT))
uneq_formula = kT * (m_other + m_hole) / m_left
assert abs(uneq / uneq_formula - 1) < 5e-3

# --- Absorption from thermal electrons and detailed balance
eps_abs = fitted_decay(*lattice_spectrum(m_e, m_t, kT, start="electron"))
assert abs(eps_abs / (kT * m_x / m_t) - 1) < 1e-2
balance = kT * (1 / eps_abs - 1 / eps_lattice)
assert abs(balance - 1) < 2e-2

# --- Three-particle overlap on a ring (one Cartesian component)
ring, points, size = 60.0, 600, 2.0
pos = np.arange(points) * ring / points
r_hole, r_left = pos[:, None], pos[None, :]
rel = (r_left - r_hole + ring / 2) % ring - ring / 2
centre = ((m_e + m_h) * r_hole + m_e * (r_hole + rel)) / m_t
K = 2 * np.pi * 5 / ring


def overlap(p):
    psi = np.exp(1j * K * centre - rel**2 / (2 * size**2))
    return np.sum(psi * np.exp(-1j * p * r_left)) * (ring / points)**2 / ring


k_rel = m_x * K / m_t
gauss_transform = size * np.sqrt(2 * np.pi) * np.exp(-(size * k_rel)**2 / 2)
assert abs(overlap(K) - gauss_transform) < 1e-8
assert abs(overlap(K + 2 * np.pi / ring)) < 1e-8

# --- Matrix element of a short-range exciton-electron bond
kappa = np.sqrt(2 * mu * binding / HB2)
r, h = 3.0, 1e-3
f_m, f_0, f_p = (k0(kappa * x) for x in (r - h, r, r + h))
laplacian = (f_p - 2 * f_0 + f_m) / h**2 + (f_p - f_m) / (2 * h * r)
assert abs(-HB2 / (2 * mu) * laplacian / f_0 + binding) < 1e-3


def bond_transform(k):
    return quad(lambda x: x * k0(kappa * x) * j0(k * x), 0, 40 / kappa,
                limit=300, epsabs=1e-11, epsrel=1e-10)[0]


def trion_momentum(d):
    return brentq(lambda k: HB2 * k**2 / 2 * (1 / m_e - 1 / m_t) - d, 0, 10)


def matrix_factor(d):
    return (1 + d / binding)**-2


def local_decay(d, eps_value):
    return 1 / (1 / eps_value + 2 / (binding + d))


m_zero = bond_transform(0.0)
for d in (2.0, 10.0, 25.0):
    numeric = (bond_transform(m_x * trion_momentum(d) / m_t) / m_zero)**2
    assert abs(numeric / matrix_factor(d) - 1) < 1e-5


def log_intensity(d):
    k = trion_momentum(d)
    return (-HB2 * k**2 / (2 * m_t * kT)
            + 2 * np.log(bond_transform(m_x * k / m_t)))


step = 0.05
slope = (log_intensity(eps + step) - log_intensity(eps - step)) / (2 * step)
assert abs(-1 / slope / local_decay(eps, eps) - 1) < 1e-3


# --- Broadened spectra
def bare(d):
    return np.exp(-d / eps) / eps


def gaussian_tail(d):
    return quad(lambda x: bare(x) * np.exp(-(d - x)**2 / (2 * sigma**2))
                / (sigma * np.sqrt(2 * np.pi)),
                max(0.0, d - 10 * sigma), d + 10 * sigma,
                points=[d], epsabs=1e-13)[0]


def lorentzian_tail(d):
    return quad(lambda x: bare(x) * gamma / np.pi / ((d - x)**2 + gamma**2),
                0, 40 * eps, points=[d - 2, d, d + 2], limit=400,
                epsabs=1e-13)[0]


gauss_decay = 4 / np.log(gaussian_tail(12.0) / gaussian_tail(16.0))
gauss_gain = gaussian_tail(14.0) / bare(14.0)
assert abs(gauss_decay / eps - 1) < 1e-4
assert abs(gauss_gain / np.exp(sigma**2 / (2 * eps**2)) - 1) < 1e-4
wing_start = brentq(lambda d: lorentzian_tail(d) / bare(d) - 2, 8, 60)

# --- Filling of final electron states; 1 cm^-2 = 1e-14 nm^-2
fermi = 2 * np.pi * HB2 * n_electron * 1e-14 / (degeneracy * m_e)


def occupation(energy, chem):
    return 1 / (1 + np.exp((energy - chem) / kT))


def density(chem):
    integral = quad(lambda e: occupation(e, chem), 0, 60 * kT, limit=200)[0]
    return degeneracy * m_e / (2 * np.pi * HB2) * integral


chem = brentq(lambda c: density(c) - n_electron * 1e-14, -20 * kT, 5 * kT)
fill_edge = occupation(0.0, chem)
assert abs(fill_edge - (1 - np.exp(-fermi / kT))) < 1e-6
electron_energy = HB2 * trion_momentum(eps)**2 / (2 * m_e)
fill_tail = occupation(electron_energy, chem)
trion_fill = 1 - np.exp(-2 * np.pi * HB2 * n_trion * 1e-14
                        / (degeneracy * m_t * kT))

# --- Photon momentum, frequency prefactor, nonparabolic electron band
q_photon = line_energy / HBARC
eps_q = fitted_decay(*lattice_spectrum(m_e, m_t, kT, q=q_photon))
assert abs(eps_q / eps_lattice - 1) < 2e-2
prefactor_change = 1 - 1 / (1 + 3 * eps / line_energy)
nonparabolic = electron_energy - band_gap / 2 * (
    np.sqrt(1 + 4 * electron_energy / band_gap) - 1)

kT_room = KB * 300.0
eps_room = kT_room * m_x / m_e
loc_0, loc_eps = local_decay(0.0, eps), local_decay(eps, eps)

print(f"electron mass, hole mass: {m_e:.2f}, {m_h:.2f} m0")
print(f"exciton mass, trion mass: {m_x:.2f}, {m_t:.2f} m0")
print(f"exciton-electron reduced mass: {mu:.4f} m0")
print(f"exciton-to-electron mass ratio: {m_x / m_e:.3f}")
print(f"temperature: {temperature:.0f} K")
print(f"kT: {kT:.4f} meV")
print(f"decay energy, formula: {eps:.4f} meV")
print(f"decay energy, momentum lattice: {eps_lattice:.4f} meV")
print(f"largest bin-fraction error: {np.max(abs(emission-expected)):.1e}")
print(f"unequal masses left, other, hole: {m_left}, {m_other}, {m_hole} m0")
print(f"unequal masses, lattice decay: {uneq:.4f} meV")
print(f"unequal masses, formula decay: {uneq_formula:.4f} meV")
print(f"absorption decay, lattice: {eps_abs:.4f} meV")
print(f"absorption decay, formula: {kT * m_x / m_t:.4f} meV")
print(f"kT*(1/absorption - 1/emission decay): {balance:.4f}")
print(f"trion momentum at redshift eps: {trion_momentum(eps):.4f} 1/nm")
print(f"electron recoil energy at redshift eps: {electron_energy:.3f} meV")
print(f"trion binding energy: {binding:.1f} meV")
print(f"bond decay length 1/kappa: {1 / kappa:.3f} nm")
print(f"quoted redshift: {probe:.1f} meV")
print(f"relative intensity there, constant M: {np.exp(-probe/eps):.4f}")
print(f"matrix-element factor there: {matrix_factor(probe):.4f}")
print("relative intensity there, corrected: "
      f"{np.exp(-probe / eps) * matrix_factor(probe):.4f}")
print(f"local decay energy at edge, corrected: {loc_0:.3f} meV")
print(f"local decay energy at redshift eps, corrected: {loc_eps:.3f} meV")
print(f"apparent temperature at edge: {loc_0*m_e/m_x/KB:.2f} K")
print(f"apparent temperature at redshift eps: {loc_eps*m_e/m_x/KB:.2f} K")
print(f"2*eps/binding at 20 K: {2 * eps / binding:.3f}")
print(f"300 K decay energy, constant M: {eps_room:.2f} meV")
print(f"300 K edge decay, corrected: {local_decay(0, eps_room):.2f} meV")
print(f"2*eps/binding at 300 K: {2 * eps_room / binding:.3f}")
print(f"electron density: {n_electron:.1e} cm^-2")
print(f"electron Fermi energy: {fermi:.3f} meV")
print(f"final-state filling at edge: {fill_edge:.4f}")
print(f"final-state filling at redshift eps: {fill_tail:.4f}")
print(f"trion density: {n_trion:.1e} cm^-2")
print(f"trion occupation at zero momentum: {trion_fill:.4f}")
print(f"line energy: {line_energy / 1000:.2f} eV")
print(f"largest in-plane photon momentum: {q_photon:.5f} 1/nm")
print(f"decay energy with photon momentum: {eps_q:.4f} meV")
print(f"decay reduction by cubed frequency: {100*prefactor_change:.2f} %")
print(f"band gap in nonparabolic estimate: {band_gap / 1000:.1f} eV")
print(f"nonparabolic shift at redshift eps: {nonparabolic:.4f} meV")
print(f"Gaussian standard deviation: {sigma:.1f} meV")
print(f"decay energy with Gaussian broadening: {gauss_decay:.4f} meV")
print(f"Gaussian tail gain: {gauss_gain:.4f}")
print(f"Lorentzian half width: {gamma:.1f} meV")
print(f"Lorentzian doubles constant-M tail at: {wing_start:.2f} meV")
print("verified")
```

It prints:

```
electron mass, hole mass: 0.50, 0.60 m0
exciton mass, trion mass: 1.10, 1.60 m0
exciton-electron reduced mass: 0.3438 m0
exciton-to-electron mass ratio: 2.200
temperature: 20 K
kT: 1.7235 meV
decay energy, formula: 3.7916 meV
decay energy, momentum lattice: 3.7914 meV
largest bin-fraction error: 3.8e-05
unequal masses left, other, hole: 0.4, 0.7, 0.5 m0
unequal masses, lattice decay: 5.1699 meV
unequal masses, formula decay: 5.1704 meV
absorption decay, lattice: 1.1849 meV
absorption decay, formula: 1.1849 meV
kT*(1/absorption - 1/emission decay): 1.0000
trion momentum at redshift eps: 0.2690 1/nm
electron recoil energy at redshift eps: 5.515 meV
trion binding energy: 30.0 meV
bond decay length 1/kappa: 1.922 nm
quoted redshift: 10.0 meV
relative intensity there, constant M: 0.0715
matrix-element factor there: 0.5625
relative intensity there, corrected: 0.0402
local decay energy at edge, corrected: 3.027 meV
local decay energy at redshift eps, corrected: 3.097 meV
apparent temperature at edge: 15.96 K
apparent temperature at redshift eps: 16.33 K
2*eps/binding at 20 K: 0.253
300 K decay energy, constant M: 56.87 meV
300 K edge decay, corrected: 11.87 meV
2*eps/binding at 300 K: 3.792
electron density: 1.0e+11 cm^-2
electron Fermi energy: 0.479 meV
final-state filling at edge: 0.2426
final-state filling at redshift eps: 0.0129
trion density: 1.0e+10 cm^-2
trion occupation at zero momentum: 0.0086
line energy: 1.63 eV
largest in-plane photon momentum: 0.00826 1/nm
decay energy with photon momentum: 3.7993 meV
decay reduction by cubed frequency: 0.69 %
band gap in nonparabolic estimate: 2.0 eV
nonparabolic shift at redshift eps: 0.0151 meV
Gaussian standard deviation: 1.0 meV
decay energy with Gaussian broadening: 3.7916 meV
Gaussian tail gain: 1.0354
Lorentzian half width: 0.5 meV
Lorentzian doubles constant-M tail at: 24.30 meV
verified
```
